# Why SF6 streamer breakdown voltage is linear in pd with an intercept: a numerical check

```python
"""SF6 streamer breakdown in a uniform gap with a fixed avalanche exponent.

Result under test:  V = G*p*d + K/k,  valid for p*d >= K/(k*(X - G))
  V  breakdown voltage (V)         p  pressure (Torr) at T0    d  gap (cm)
  G  critical reduced field, V/(cm Torr)
  k  slope of the net ionization law (1/V): a/p = k*(E/p - G)
  a  ionization minus attachment coefficient (1/cm)
  K  avalanche exponent at breakdown: one electron gives exp(K) on average
  X  upper end of the linear range of the law, V/(cm Torr)
Voltages are found from the avalanche equation and compared with the formula.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

# Rough typical SF6 values and the chosen gap
G, k, K, X = 118.0, 0.028, 18.0, 160.0
p, d, T0 = 760.0, 0.1, 293.0
width = X - G


def linear_law(reduced_field):
    return k * (reduced_field - G)


def log_electrons(V, pressure, gap, law=linear_law):
    """Integrate dN/dz = a*N from one electron; return ln N at the anode."""
    a = pressure * law(V / (gap * pressure))
    sol = solve_ivp(lambda z, N: a * N, (0.0, gap), [1.0],
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert sol.success
    return np.log(sol.y[0, -1])


def breakdown(pressure, gap, exponent=K, law=linear_law):
    """Voltage at which the integrated avalanche reaches exp(exponent)."""
    pd_ = pressure * gap
    return brentq(lambda V: log_electrons(V, pressure, gap, law) - exponent,
                  G * pd_, X * pd_, xtol=1e-7)


def formula(pressure, gap, exponent=K):
    return G * pressure * gap + exponent / k


# Mean avalanche size with random ionization and attachment events
births, deaths, top = 1.5, 0.9, 250
n = np.arange(top + 1)
up = births * n
up[-1] = 0.0
down = deaths * n
generator = np.diag(-(up + down)) + np.diag(up[:-1], -1) + np.diag(down[1:], 1)
mean_size = n @ expm(generator)[:, 1]
assert abs(mean_size - np.exp(births - deaths)) < 1e-6

# Linearity, slope, intercept and dependence on the product p*d only
cases = [(760, 0.05), (760, 0.1), (1520, 0.05), (300, 0.4),
         (760, 0.2), (1500, 0.15), (760, 0.5)]
products = np.array([q * g for q, g in cases])
voltages = np.array([breakdown(q, g) for q, g in cases])
slope, intercept = np.polyfit(products, voltages, 1)
assert np.max(np.abs(voltages - (slope * products + intercept))) < 1e-2
assert abs(slope - G) < 1e-3 and abs(intercept - K / k) < 2e-2
assert abs(voltages[1] - voltages[2]) < 1e-2
V0 = breakdown(p, d)
assert abs(V0 - formula(p, d)) < 1e-2

# Lower limit of p*d: just below it the linear range cannot supply exp(K)
pd_min = K / (k * width)
for factor, enough in ((0.99, False), (1.01, True)):
    gap = factor * pd_min / p
    assert (log_electrons(X * p * gap, p, gap) > K) == enough

# Curved law: shortfall fraction b at the upper end of the range
b = 0.10


def curved_law(reduced_field):
    x = reduced_field - G
    return k * x * (1 - b * x / width)


curve_shift = breakdown(p, d, law=curved_law) - V0
curve_estimate = b * (K / k) ** 2 / (width * p * d)
assert abs(curve_shift / curve_estimate - 1) < 0.08  # next order in b*x/width
wide_shift = breakdown(p, 0.5, law=curved_law) - breakdown(p, 0.5)
assert abs(wide_shift / (b * (K / k) ** 2 / (width * p * 0.5)) - 1) < 0.02


# Field varying linearly by a fraction +-tilt about its mean V/d
def tilted_breakdown(tilt):
    def excess(V):
        mean = V / (p * d)
        start = np.clip((G / mean - 1) / tilt, -1.0, 1.0)
        total = quad(lambda u: linear_law(mean * (1 + tilt * u)), start, 1)[0]
        return p * d * total / 2 - K
    return brentq(excess, G * p * d / (1 + tilt), X * p * d / (1 + tilt))


tilt_limit = 1 - G * p * d / V0
V_small_tilt, V_big_tilt = tilted_breakdown(0.05), tilted_breakdown(0.20)
assert 0.05 < tilt_limit < 0.20
assert abs(V_small_tilt - V0) < 1e-2
assert V_big_tilt < V0 - 10

# Warmer gas at the same pressure: coefficients follow the density
T_warm = 323.0
V_warm = breakdown(p * T0 / T_warm, d)
assert abs(V_warm - V0 + G * p * d * (1 - T0 / T_warm)) < 2e-2

# Cathode feedback: secondary electrons per electron reaching the anode
feedback = 1e-5
V_feedback = brentq(lambda V: np.log(feedback) + log_electrons(V, p, d),
                    G * p * d, X * p * d)
assert abs(V_feedback - formula(p, d, np.log(1 / feedback))) < 1e-2

# Critical size from space-charge field = applied field at the head radius
D_over_mu = 5.0                          # V, rough
eps_cm = const.epsilon_0 / 100           # F/cm


def head_radius(V, gap):
    drift_time_times_mobility = gap / (V / gap)
    return np.sqrt(4 * D_over_mu * drift_time_times_mobility)


def space_charge_breakdown(gap):
    def balance(V):
        coulomb = const.e / (4 * np.pi * eps_cm * head_radius(V, gap) ** 2)
        return log_electrons(V, p, gap) + np.log(coulomb / (V / gap))
    return brentq(balance, G * p * gap, X * p * gap)


def head_exponent(gap):
    return np.log(16 * np.pi * eps_cm * D_over_mu * gap / const.e)


V_head = {g: space_charge_breakdown(g) for g in (0.05, 0.1, 0.5)}
for g, V in V_head.items():
    assert abs(V - formula(p, g, head_exponent(g))) < 1e-2

# Printed numbers
print(f"critical reduced field G = {G:.0f} V/(cm Torr)")
G_bar = G * const.bar / const.torr / 1000
print(f"same G converted = {G_bar:.1f} kV/(cm bar)")
print(f"slope of ionization law k = {k:.3f} 1/V")
print(f"avalanche exponent K = {K:.0f}")
print(f"electrons at breakdown exp(K) = {np.exp(K):.2e}")
print(f"upper end of linear range X = {X:.0f} V/(cm Torr)")
print(f"pressure p = {p:.0f} Torr, gap d = {d:.2f} cm")
print(f"product pd = {p*d:.1f} Torr cm")
print(f"mean avalanche, random events = {mean_size:.5f}")
print(f"  exp(difference {births-deaths:.1f}) = {np.exp(births-deaths):.5f}")
print(f"fitted slope = {slope:.3f} V/(cm Torr)")
print(f"fitted intercept = {intercept:.1f} V")
print(f"intercept K/k = {K/k:.1f} V")
print(f"first term G*pd = {G*p*d:.1f} V")
print(f"breakdown voltage, avalanche equation = {V0:.1f} V")
print(f"breakdown voltage, formula = {formula(p, d):.1f} V")
print(f"breakdown voltage converted = {V0/1000:.2f} kV")
print(f"intercept share of voltage = {100*K/k/V0:.1f} %")
print(f"reduced field at breakdown = {V0/(p*d):.2f} V/(cm Torr)")
print(f"net ionization coefficient = {p*linear_law(V0/(p*d)):.1f} 1/cm")
print(f"smallest pd of the linear law = {pd_min:.1f} Torr cm")
print(f"smallest gap at this pressure = {pd_min/p:.4f} cm")
for g in (0.05, 0.1, 0.2, 0.5):
    Vg = breakdown(p, g)
    print(f"d = {g:.2f} cm: pd = {p*g:.0f} Torr cm, V = {Vg:.0f} V, "
          f"E/p = {Vg/(p*g):.1f} V/(cm Torr)")
print(f"warm gas {T_warm:.0f} K (reference {T0:.0f} K): V = {V_warm:.0f} V, "
      f"shift = {V_warm-V0:.0f} V")
print(f"largest harmless field variation = +-{100*tilt_limit:.1f} %")
print(f"field variation +-5 %: V = {V_small_tilt:.1f} V")
print(f"field variation +-20 %: V = {V_big_tilt:.0f} V, "
      f"shift = {V_big_tilt-V0:.0f} V")
print(f"feedback yield {feedback:.0e}: exponent = {np.log(1/feedback):.2f}, "
      f"V = {V_feedback:.0f} V, shift = {V_feedback-V0:.0f} V")
print(f"assumed D/mu = {D_over_mu:.0f} V")
print(f"avalanche head radius = {1e4*head_radius(V_head[d], d):.0f} um")
for g, V in V_head.items():
    print(f"space-charge criterion, d = {g:.2f} cm: K = "
          f"{head_exponent(g):.2f}, V = {V:.0f} V, "
          f"shift = {V-formula(p, g):.0f} V")
print(f"curved law, {100*b:.0f} % shortfall at X: shift = {curve_shift:.1f} V")
print(f"  first-order estimate of that shift = {curve_estimate:.1f} V")
print("verified")
```

Running it gives:

```
critical reduced field G = 118 V/(cm Torr)
same G converted = 88.5 kV/(cm bar)
slope of ionization law k = 0.028 1/V
avalanche exponent K = 18
electrons at breakdown exp(K) = 6.57e+07
upper end of linear range X = 160 V/(cm Torr)
pressure p = 760 Torr, gap d = 0.10 cm
product pd = 76.0 Torr cm
mean avalanche, random events = 1.82212
  exp(difference 0.6) = 1.82212
fitted slope = 118.000 V/(cm Torr)
fitted intercept = 642.9 V
intercept K/k = 642.9 V
first term G*pd = 8968.0 V
breakdown voltage, avalanche equation = 9610.9 V
breakdown voltage, formula = 9610.9 V
breakdown voltage converted = 9.61 kV
intercept share of voltage = 6.7 %
reduced field at breakdown = 126.46 V/(cm Torr)
net ionization coefficient = 180.0 1/cm
smallest pd of the linear law = 15.3 Torr cm
smallest gap at this pressure = 0.0201 cm
d = 0.05 cm: pd = 38 Torr cm, V = 5127 V, E/p = 134.9 V/(cm Torr)
d = 0.10 cm: pd = 76 Torr cm, V = 9611 V, E/p = 126.5 V/(cm Torr)
d = 0.20 cm: pd = 152 Torr cm, V = 18579 V, E/p = 122.2 V/(cm Torr)
d = 0.50 cm: pd = 380 Torr cm, V = 45483 V, E/p = 119.7 V/(cm Torr)
warm gas 323 K (reference 293 K): V = 8778 V, shift = -833 V
largest harmless field variation = +-6.7 %
field variation +-5 %: V = 9610.9 V
field variation +-20 %: V = 9295 V, shift = -316 V
feedback yield 1e-05: exponent = 11.51, V = 9379 V, shift = -232 V
assumed D/mu = 5 V
avalanche head radius = 46 um
space-charge criterion, d = 0.05 cm: K = 15.75, V = 5047 V, shift = -80 V
space-charge criterion, d = 0.10 cm: K = 16.45, V = 9555 V, shift = -55 V
space-charge criterion, d = 0.50 cm: K = 18.06, V = 45485 V, shift = 2 V
curved law, 10 % shortfall at X: shift = 13.5 V
  first-order estimate of that shift = 12.9 V
verified
```
